# Bounding the Permittivity of a Solid with Periodic Cubic Pores: test program

```python
"""Bounds on the permittivity of a periodic solid with cubic air pores.

Result under test: for pore edge = half the cell edge, pore permittivity 1
and solid permittivity 4, the effective permittivity k_eff obeys
    3.4 <= k_eff <= 104/29.
Thin idealized walls of zero permittivity along the field, which no electric
flux can cross, give the lower bound; equipotential planes across the field
give the upper bound.
Symbols: s = pore edge / cell edge, p = pore permittivity,
m = solid permittivity, f = s**3 = pore volume fraction.
All permittivities are relative. The mean field is along z.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix


def wall_bound(s, p, m):
    tube = 1 / (s / p + (1 - s) / m)
    return s**2 * tube + (1 - s**2) * m


def plane_bound(s, p, m):
    slab = s**2 * p + (1 - s**2) * m
    return 1 / (s / slab + (1 - s) / m)


def conjugate_gradient(apply_matrix, rhs, diagonal, tolerance=1e-9):
    x = np.zeros_like(rhs)
    residual = rhs.copy()
    z = residual / diagonal
    direction = z.copy()
    rz = np.vdot(residual, z)
    target = tolerance * np.linalg.norm(rhs)
    for _ in range(5000):
        image = apply_matrix(direction)
        step = rz / np.vdot(direction, image)
        x += step * direction
        residual -= step * image
        if np.linalg.norm(residual) < target:
            return x
        z = residual / diagonal
        rz_new = np.vdot(residual, z)
        direction = z + (rz_new / rz) * direction
        rz = rz_new
    raise RuntimeError("conjugate gradient did not converge")


def finite_element(n, edge, p, m, walls=False, planes=False):
    """Octant of the cell with n elements per edge, pore in one corner.

    The potential is fixed on the two mirror planes normal to z.
    Returns k_eff (an upper bound if nothing is inserted) and the mean
    pore field divided by the applied field.
    """
    i, j, k = np.indices((n, n, n)).reshape(3, -1)
    pore = (i < edge) & (j < edge) & (k < edge)
    eps = np.where(pore, p, m).astype(float)
    tube = ((i < edge) & (j < edge)).astype(int) * int(walls)
    corner = np.array(list(product((0, 1), repeat=3)))
    ni = i[:, None] + corner[:, 0]
    nj = j[:, None] + corner[:, 1]
    nk = k[:, None] + corner[:, 2]
    if planes:  # all nodes of the plane share one potential
        ni = np.where(nk == edge, 0, ni)
        nj = np.where(nk == edge, 0, nj)
    w = n + 1  # separate tube labels cut the mesh along the walls
    key = ((tube[:, None] * w + ni) * w + nj) * w + nk
    unique, dof = np.unique(key, return_inverse=True)
    dof = dof.reshape(key.shape)
    stiff = np.array([[1., -1.], [-1., 1.]])
    mass = np.array([[2., 1.], [1., 2.]]) / 6
    element = (np.kron(stiff, np.kron(mass, mass))
               + np.kron(mass, np.kron(stiff, mass))
               + np.kron(mass, np.kron(mass, stiff)))
    values = (eps[:, None, None] * element).ravel()
    rows = np.repeat(dof, 8, axis=1).ravel()
    cols = np.tile(dof, (1, 8)).ravel()
    size = len(unique)
    matrix = coo_matrix((values, (rows, cols)), shape=(size, size)).tocsr()
    height = unique % w
    fixed = (height == 0) | (height == n)
    free = np.flatnonzero(~fixed)
    u = np.where(fixed, height, 0).astype(float)
    rhs = -(matrix @ u)[free]
    inner = matrix[free][:, free]
    u[free] = conjugate_gradient(lambda v: inner @ v, rhs, inner.diagonal())
    k_eff = u @ (matrix @ u) / n**3
    local = u[dof]
    top = corner[:, 2] == 1
    ez = local[:, top].mean(axis=1) - local[:, ~top].mean(axis=1)
    return k_eff, ez[pore].mean()


def finite_volume(n, p, m):
    """Full periodic cell, n**3 voxels, pore edge n/2.

    The face fluxes are divergence-free, so k_eff is a lower bound.
    Also returns the departure of the mirror planes from equipotentials.
    """
    eps = np.full((n, n, n), float(m))
    inside = slice(n // 4, 3 * n // 4)
    eps[inside, inside, inside] = p
    links = []
    for axis in range(3):
        neighbour = np.roll(eps, -1, axis)
        links.append(2 * eps * neighbour / (eps + neighbour))

    def apply_matrix(v):
        out = np.zeros_like(v)
        for axis, g in enumerate(links):
            flow = g * (np.roll(v, -1, axis) - v)
            out += np.roll(flow, 1, axis) - flow
        return out

    diagonal = sum(g + np.roll(g, 1, a) for a, g in enumerate(links))
    rhs = links[2] - np.roll(links[2], 1, 2)
    v = conjugate_gradient(apply_matrix, rhs, diagonal)
    energy = 0.0
    for axis, g in enumerate(links):
        drop = np.roll(v, -1, axis) - v + (1.0 if axis == 2 else 0.0)
        energy += np.sum(g * drop**2)
    outer = v[:, :, 0] + v[:, :, -1]
    middle = v[:, :, n // 2 - 1] + v[:, :, n // 2]
    return energy / n**3, max(np.ptp(outer), np.ptp(middle)) / n


# Main case
s, p, m = 0.5, 1.0, 4.0
f = s**3
lower, upper = wall_bound(s, p, m), plane_bound(s, p, m)
tube = 1 / (s / p + (1 - s) / m)
slab = s**2 * p + (1 - s**2) * m
series_all = 1 / (f / p + (1 - f) / m)
parallel_all = f * p + (1 - f) * m

# Insertions solved on a mesh, for several pore sizes and pore fillings
for n, edge, filling in [(8, 4, 1.0), (20, 9, 1.0), (20, 11, 1.0),
                         (8, 4, 80.0)]:
    with_walls = finite_element(n, edge, filling, m, walls=True)[0]
    with_planes = finite_element(n, edge, filling, m, planes=True)[0]
    assert abs(with_walls - wall_bound(edge / n, filling, m)) < 1e-6
    assert abs(with_planes - plane_bound(edge / n, filling, m)) < 1e-6

# The unmodified cell, bracketed from both sides
fe = [finite_element(n, n // 2, p, m) for n in (8, 16, 32)]
fv = [finite_volume(n, p, m) for n in (16, 32, 64)]
above = [item[0] for item in fe]
below = [item[0] for item in fv]
gaps = [a - b for a, b in zip(above, below)]
assert above[0] > above[1] > above[2]
assert gaps[0] > gaps[1] > gaps[2] > 0 and gaps[2] < 0.05
assert lower < below[-1] < above[-1] < upper
assert series_all < lower and upper < parallel_all
assert max(item[1] for item in fv) < 1e-6

# Mean pore field: volume average against the relation with k_eff
for k_num, pore_field in fe:
    assert abs(pore_field - (m - k_num) / (f * (m - p))) < 1e-6

# A pore filled with bulk water must obey its own bounds
water = 80.0
water_low, water_high = wall_bound(s, water, m), plane_bound(s, water, m)
water_above = finite_element(16, 8, water, m)[0]
water_below = finite_volume(32, water, m)[0]
assert water_low < water_below < water_above < water_high

# Film example: rough typical parameters of a porous interlayer dielectric
cell_nm, film_nm, volts = 4.0, 100.0, 10.0
pore_nm = s * cell_nm
field = volts / (film_nm * 1e-9)
field_mv_cm = field / 1e8
cap = [const.epsilon_0 * q / (film_nm * 1e-9) * 1e3 for q in (lower, upper)]
ratio_low = (m - upper) / (f * (m - p))
ratio_high = (m - lower) / (f * (m - p))
drop_low = ratio_low * field * pore_nm * 1e-9
drop_high = ratio_high * field * pore_nm * 1e-9
ionization_ev = 12.0
assert drop_high < ionization_ev

edge_shift_nm = 0.2
s_small = (pore_nm - edge_shift_nm) / cell_nm
s_large = (pore_nm + edge_shift_nm) / cell_nm
heating_k, drift_per_k = 100.0, 1e-4
m_hot = m * (1 + drift_per_k * heating_k)
barrier_ev, mass_ratio = 3.0, 0.5
exponent = (4 * np.sqrt(2 * mass_ratio * const.m_e)
            * (barrier_ev * const.e)**1.5
            / (3 * const.hbar * const.e * ratio_high * field))
young_gpa = 10.0
strain = const.epsilon_0 * upper * field**2 / (2 * young_gpa * 1e9)

print(f"Pore edge / cell edge: {s:.2f}; pore volume fraction: {f:.3f}")
print(f"Relative permittivity, pore: {p:.1f}; solid: {m:.1f}")
print(f"Pore tube permittivity (walls): {tube:.4f}")
print(f"Pore slab permittivity (planes): {slab:.4f}")
print(f"Lower bound, zero-permittivity walls: {lower:.4f}")
print(f"Upper bound, equipotential planes: {upper:.4f}")
print(f"Slab field / mean field (planes): {upper / slab:.4f}")
print(f"Solid-layer field / mean field (planes): {upper / m:.4f}")
print(f"Midpoint of bounds: {(lower + upper) / 2:.4f}")
print(f"Half-width of bounds: {(upper - lower) / 2:.4f}")
print(f"Half-width / midpoint: {100*(upper-lower)/(upper+lower):.2f} %")
print(f"Volume-fraction-only bounds: {series_all:.4f} to {parallel_all:.4f}")
for n, b, a in zip((16, 32, 64), below, above):
    print(f"Numerical bracket, {n} voxels per cell edge: {b:.4f} to {a:.4f}")
print(f"Cell edge: {cell_nm:.1f} nm; pore edge: {pore_nm:.1f} nm")
print(f"Film thickness: {film_nm:.0f} nm; cells: {film_nm/cell_nm:.0f}")
print(f"Voltage: {volts:.1f} V; mean field: {field_mv_cm:.2f} MV/cm")
print(f"Capacitance per area: {cap[0]:.4f} to {cap[1]:.4f} fF/um2")
print(f"Mean pore field / mean field: {ratio_low:.4f} to {ratio_high:.4f}")
print(f"Mean pore field: {ratio_low*field_mv_cm:.3f} to "
      f"{ratio_high*field_mv_cm:.3f} MV/cm")
print(f"Mean voltage across pore: {drop_low:.3f} to {drop_high:.3f} V")
print(f"Gas ionization energy (rough input): {ionization_ev:.0f} eV")
print(f"Pore edge change (rough input): +/-{edge_shift_nm:.1f} nm")
for label, size in (("smaller", s_small), ("larger", s_large)):
    print(f"Bounds, {label} pore ({size*cell_nm:.1f} nm): "
          f"{wall_bound(size, p, m):.4f} to {plane_bound(size, p, m):.4f}")
print(f"Bulk water permittivity (rough input): {water:.0f}")
print(f"Bounds, water-filled pore: {water_low:.3f} to {water_high:.3f}")
print(f"Water-filled numerical bracket: {water_below:.3f} to "
      f"{water_above:.3f}")
print(f"Heating: {heating_k:.0f} K; relative solid drift (rough input): "
      f"{drift_per_k:.0e} per K")
print(f"Bounds after heating: {wall_bound(s, p, m_hot):.4f} to "
      f"{plane_bound(s, p, m_hot):.4f}")
print(f"Tunnel barrier (rough input): {barrier_ev:.1f} eV; "
      f"mass: {mass_ratio:.1f} electron masses")
print(f"Tunnelling exponent at largest mean pore field: -{exponent:.0f}")
print(f"Young modulus (rough input): {young_gpa:.0f} GPa")
print(f"Electrostatic strain estimate: {strain:.1e}")
print("verified")
```

Output:

```
Pore edge / cell edge: 0.50; pore volume fraction: 0.125
Relative permittivity, pore: 1.0; solid: 4.0
Pore tube permittivity (walls): 1.6000
Pore slab permittivity (planes): 3.2500
Lower bound, zero-permittivity walls: 3.4000
Upper bound, equipotential planes: 3.5862
Slab field / mean field (planes): 1.1034
Solid-layer field / mean field (planes): 0.8966
Midpoint of bounds: 3.4931
Half-width of bounds: 0.0931
Half-width / midpoint: 2.67 %
Volume-fraction-only bounds: 2.9091 to 3.6250
Numerical bracket, 16 voxels per cell edge: 3.4986 to 3.5104
Numerical bracket, 32 voxels per cell edge: 3.5040 to 3.5080
Numerical bracket, 64 voxels per cell edge: 3.5059 to 3.5072
Cell edge: 4.0 nm; pore edge: 2.0 nm
Film thickness: 100 nm; cells: 25
Voltage: 10.0 V; mean field: 1.00 MV/cm
Capacitance per area: 0.3010 to 0.3175 fF/um2
Mean pore field / mean field: 1.1034 to 1.6000
Mean pore field: 1.103 to 1.600 MV/cm
Mean voltage across pore: 0.221 to 0.320 V
Gas ionization energy (rough input): 12 eV
Pore edge change (rough input): +/-0.2 nm
Bounds, smaller pore (1.8 nm): 3.5347 to 3.7017
Bounds, larger pore (2.2 nm): 3.2466 to 3.4441
Bulk water permittivity (rough input): 80
Bounds, water-filled pore: 4.905 to 6.815
Water-filled numerical bracket: 5.636 to 5.685
Heating: 100 K; relative solid drift (rough input): 1e-04 per K
Bounds after heating: 3.4308 to 3.6205
Tunnel barrier (rough input): 3.0 eV; mass: 0.5 electron masses
Tunnelling exponent at largest mean pore field: -157
Young modulus (rough input): 10 GPa
Electrostatic strain estimate: 1.6e-05
verified
```
